# Debye Temperature of a Copper Line from One Resistance Ratio: test program

```python
"""Debye temperature of a copper line from one resistance ratio.

Result under test: with R(T) = g*(rho0 + rho_ph(T)) and
rho_ph = C*(T/Theta)^5*J(Theta/T),
J(x) = integral_0^x t^5/((e^t-1)(1-e^-t)) dt,
the residual-subtracted ratio r = rho_ph(Tc)/rho_ph(Th) is free of g and C,
falls strictly with Theta, and so determines Theta uniquely when
(Tc/Th)^5 < r < Tc/Th.
Tc, Th: cold and warm temperatures (K); Theta: transport Debye temperature (K);
h(x) = x J'(x)/J(x): logarithmic slope of J.
Resistivities in the error estimates are in units of rho_ph(Th).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, zeta

T_COLD, T_WARM, RATIO = 77.0, 295.0, 0.12


def kernel(t, n=5):
    return t**n / (4.0 * np.sinh(t / 2.0)**2)


def J(x, n=5):
    # beyond t = 100 the integrand is below 1e-33
    return quad(kernel, 0.0, min(x, 100.0), args=(n,),
                epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def h(x):
    return x * kernel(x) / J(x)


def phonon_rho(T, theta, n=5):
    return (T / theta)**n * J(theta / T, n)


def model_ratio(theta, tc=T_COLD, th=T_WARM, n=5):
    return phonon_rho(tc, theta, n) / phonon_rho(th, theta, n)


def solve_theta(r, tc=T_COLD, th=T_WARM, n=5):
    return brentq(lambda y: model_ratio(y, tc, th, n) - r,
                  50.0, 1500.0, xtol=1e-9)


# ---- inversion by Newton's method, compared with a bracketing solver ----
theta = 300.0
history = []
for _ in range(6):
    value = model_ratio(theta)
    history.append((theta, value))
    slope = value * (h(theta / T_COLD) - h(theta / T_WARM)) / theta
    theta -= (value - RATIO) / slope
assert abs(theta - solve_theta(RATIO)) < 1e-6
x_cold, x_warm = theta / T_COLD, theta / T_WARM


# ---- J from an exponential series instead of quadrature ----
def J_series(x):
    k = np.arange(1, 401)
    tail = np.exp(-k * x) * (x**4 / k + 4 * x**3 / k**2 + 12 * x**2 / k**3
                             + 24 * x / k**4 + 24 / k**5)
    return -x**5 / np.expm1(x) + 5 * (24 * zeta(5) - tail.sum())


for x in (x_cold, x_warm):
    assert abs(J_series(x) / J(x) - 1) < 1e-8
series_ratio = (T_COLD / T_WARM)**5 * J_series(x_cold) / J_series(x_warm)
assert abs(series_ratio - RATIO) < 1e-8


# ---- formula from the momentum loss of a drifting Fermi sphere ----
def drag(T, theta_d, drift=1e-3):
    """Momentum loss per drift; drift = electron drift speed / sound speed."""
    node, weight = np.polynomial.legendre.leggauss(40)
    q, wq = (node + 1) / 2, weight / 2           # q in units of q_Debye
    mu, wmu = np.polynomial.legendre.leggauss(4)
    step = 0.25
    e = np.arange(-60.0, 60.0, step)             # energy / kT
    x = (q * theta_d / T)[:, None, None]         # phonon energy / kT
    xe = x * (1 - drift * mu[None, :, None])     # same, electron frame
    n = 1 / np.expm1(x)
    emission = expit(-(e + xe)) * expit(e) * (n + 1)
    absorption = expit(-e) * expit(e + xe) * n
    net = T * step * (emission - absorption).sum(axis=2)
    # measure q^2, momentum q*mu, squared coupling q, phase space 1/q
    geometry = (wq * q**2 * q * q / q)[:, None] * (wmu * mu)[None, :]
    return (geometry * net).sum() / drift


for T in (T_COLD, T_WARM):
    expected = 2 / 3 * theta * phonon_rho(T, theta)
    assert abs(drag(T, theta) / expected - 1) < 1e-5
drag_ratio = drag(T_COLD, theta) / drag(T_WARM, theta)
assert abs(drag_ratio - RATIO) < 1e-5

# ---- limits, uniqueness and sensitivity ----
upper, lower = T_COLD / T_WARM, (T_COLD / T_WARM)**5
assert abs(model_ratio(5.0) / upper - 1) < 1e-3
assert abs(model_ratio(20000.0) / lower - 1) < 1e-6
assert abs(J(100.0) / (120 * zeta(5)) - 1) < 1e-8
assert abs((1 - 4 * J(0.1) / 0.1**4) / 0.1**2 - 1 / 18) < 1e-4
assert np.all(np.diff([h(x) for x in np.linspace(0.05, 30, 200)]) < 0)
log_slope = h(x_cold) - h(x_warm)
d = 1e-3
numeric = np.log(model_ratio(theta * (1 + d)) / model_ratio(theta * (1 - d)))
assert abs(numeric / (2 * d) - log_slope) < 1e-5
dtheta_dr = theta / (RATIO * log_slope)
numeric = (solve_theta(RATIO + 1e-4) - solve_theta(RATIO - 1e-4)) / 2e-4
assert abs(numeric / dtheta_dr - 1) < 1e-4
theta_high, theta_low = solve_theta(0.115), solve_theta(0.125)

# ---- two-term high-temperature shortcut, solved in closed form ----
s = RATIO / upper
theta_short = np.sqrt(18 * (1 - s) / (1 / T_COLD**2 - s / T_WARM**2))

# ---- neglected effects, rough copper-line values ----
MFP, GRAIN, REFLECT, THICK = 40.0, 50.0, 0.3, 100.0   # nm, nm, -, nm
EXPANSION, GRUNEISEN = 0.003, 2.0
alpha = MFP / GRAIN * REFLECT / (1 - REFLECT)


def grain_rho(u):
    """Line resistivity for phonon resistivity u with grain boundaries.

    Phonon scattering is given one relaxation rate for all angular harmonics;
    small-angle phonon scattering would make the shift of Theta larger.
    """
    return 1 / (3 * quad(lambda m: m**3 / (u * m + alpha), 0, 1)[0])


closed = (1 - 1.5 * alpha + 3 * alpha**2
          - 3 * alpha**3 * np.log(1 + 1 / alpha))
assert abs(grain_rho(1.0) * closed - 1) < 1e-8
residual = grain_rho(0.0)
assert abs(residual / (4 * alpha / 3) - 1) < 1e-8
raw_ratio = (RATIO + residual) / (1 + residual)
assert raw_ratio > upper      # unsubtracted ratio has no solution


def film_factor(kappa):
    """Film/bulk conductivity, diffuse surfaces, kappa = thickness/mfp."""
    loss = quad(lambda m: (m - m**3) * (1 - np.exp(-kappa / m)), 0, 1)[0]
    return 1 - 1.5 * loss / kappa


node, weight = np.polynomial.legendre.leggauss(200)
m, wm = (node + 1) / 2, weight / 2
depth = 1.5 * m                                # position / mfp, kappa = 1.5
local = 1 - np.exp(-depth[None, :] / m[:, None])
direct = 1.5 * np.sum((wm * (1 - m**2))[:, None] * wm[None, :] * local)
assert abs(direct - film_factor(1.5)) < 1e-4


def film_rho(u):
    total = u + residual
    return total / film_factor(THICK / MFP * total)


def true_ratio(line_rho):
    """Phonon ratio that would appear as RATIO after the subtraction."""
    base = line_rho(0.0)
    span = line_rho(1.0) - base
    return brentq(lambda u: (line_rho(u) - base) / span - RATIO, 0.03, 0.25)


r_grain, r_film = true_ratio(grain_rho), true_ratio(film_rho)
r_expand = RATIO * ((1 + residual) / (1 + EXPANSION) - residual)
softening = 3 * GRUNEISEN * EXPANSION


def soft_ratio(y):
    warm = y * (1 - softening)
    return (phonon_rho(T_COLD, y) / y) / (phonon_rho(T_WARM, warm) / warm)


theta_soft = brentq(lambda y: soft_ratio(y) - RATIO, 100, 1000)
err = 0.01 * residual        # subtracted residual too small by 1 %
r_resid = RATIO * (1 + err) - err
theta_n3 = solve_theta(RATIO, n=3)
left_over = phonon_rho(4.2, theta) / phonon_rho(T_WARM, theta)

# ---- output ----
print(f"Cold, warm temperature: {T_COLD:.0f}, {T_WARM:.0f} K")
print(f"Residual-subtracted ratio: {RATIO:.2f}")
print(f"Allowed ratios: {lower:.6f} to {upper:.4f}")
for i, (y, v) in enumerate(history[:5]):
    print(f"Newton {i}: Theta = {y:.4f} K, ratio = {v:.7f}")
print(f"Debye temperature: {theta:.2f} K")
print(f"Debye energy: {const.k * theta / const.e * 1e3:.2f} meV")
print(f"Theta/T cold, warm: {x_cold:.4f}, {x_warm:.4f}")
print(f"J cold, warm: {J(x_cold):.4f}, {J(x_warm):.5f}")
print(f"h cold, warm: {h(x_cold):.4f}, {h(x_warm):.4f}")
print(f"d ln r / d ln Theta: {log_slope:.4f}")
print(f"dTheta/dr: {dtheta_dr:.0f} K per unit ratio")
print(f"Ratio from series for J: {series_ratio:.7f}")
print(f"Ratio from drifting-sphere drag: {drag_ratio:.7f}")
print(f"Theta for ratio 0.115: {theta_high:.1f} K")
print(f"Theta for ratio 0.125: {theta_low:.1f} K")
print(f"Theta from two-term expansion: {theta_short:.1f} K")
print("Rough values used only for the error estimates:")
print(f"Mean free path, grain, thickness: {MFP:.0f}, {GRAIN:.0f}, "
      f"{THICK:.0f} nm")
print(f"Boundary reflection: {REFLECT:.1f}; alpha at 295 K: {alpha:.3f}")
print(f"Linear expansion 77-295 K: {100 * EXPANSION:.1f} %")
print(f"Grueneisen parameter: {GRUNEISEN:.0f}; "
      f"drop of Theta: {100 * softening:.1f} %")
print(f"Residual / phonon part at 295 K: {residual:.3f}")
print(f"Ratio without subtraction: {raw_ratio:.3f}")
print(f"Phonon part at 4.2 K / at 295 K: {left_over:.1e}")
print("Corrected Theta minus simple Theta, one effect at a time:")
print(f"Free thermal expansion (geometry only, fixed resistivities): {solve_theta(r_expand) - theta:+.1f} K")
print(f"Phonon softening (Theta at 77 K): {theta_soft - theta:+.1f} K")
print(f"Grain boundaries (single phonon relaxation rate): {solve_theta(r_grain) - theta:+.1f} K "
      f"(true ratio {r_grain:.4f})")
print(f"Diffuse surfaces: {solve_theta(r_film) - theta:+.1f} K "
      f"(true ratio {r_film:.4f})")
print(f"Cold point really 77.5 K: "
      f"{solve_theta(RATIO, tc=77.5) - theta:+.1f} K")
print(f"Residual taken 1 % too small: {solve_theta(r_resid) - theta:+.1f} K")
print(f"T^3 kernel instead of T^5: {theta_n3 - theta:+.1f} K")
print("PASS")
```

Printed output:

```
Cold, warm temperature: 77, 295 K
Residual-subtracted ratio: 0.12
Allowed ratios: 0.001212 to 0.2610
Newton 0: Theta = 300.0000 K, ratio = 0.1318496
Newton 1: Theta = 322.5925 K, ratio = 0.1203187
Newton 2: Theta = 323.2355 K, ratio = 0.1200003
Newton 3: Theta = 323.2361 K, ratio = 0.1200000
Newton 4: Theta = 323.2361 K, ratio = 0.1200000
Debye temperature: 323.24 K
Debye energy: 27.85 meV
Theta/T cold, warm: 4.1979, 1.0957
J cold, warm: 33.4144, 0.33736
h cold, warm: 2.5368, 3.8696
d ln r / d ln Theta: -1.3329
dTheta/dr: -2021 K per unit ratio
Ratio from series for J: 0.1200000
Ratio from drifting-sphere drag: 0.1200000
Theta for ratio 0.115: 333.5 K
Theta for ratio 0.125: 313.3 K
Theta from two-term expansion: 244.0 K
Rough values used only for the error estimates:
Mean free path, grain, thickness: 40, 50, 100 nm
Boundary reflection: 0.3; alpha at 295 K: 0.343
Linear expansion 77-295 K: 0.3 %
Grueneisen parameter: 2; drop of Theta: 1.8 %
Residual / phonon part at 295 K: 0.457
Ratio without subtraction: 0.396
Phonon part at 4.2 K / at 295 K: 2.2e-07
Corrected Theta minus simple Theta, one effect at a time:
Free thermal expansion (geometry only, fixed resistivities): +1.1 K
Phonon softening (Theta at 77 K): -9.4 K
Grain boundaries (single phonon relaxation rate): +6.6 K (true ratio 0.1168)
Diffuse surfaces: -0.7 K (true ratio 0.1204)
Cold point really 77.5 K: +3.9 K
Residual taken 1 % too small: +8.2 K
T^3 kernel instead of T^5: +77.9 K
PASS
```
